## From four components to a 2 × 2 matrix

**Student:** A Dirac wave function has four components, yet the scattering is supposed to be described by two amplitudes. What is being assumed?

**Lecturer:** An electron of mass $m$ and total energy $E>mc^2$, with time dependence $e^{-iEt/\hbar}$, obeys the one-particle Dirac equation in a fixed, real, central potential energy $V(r)$. We take $V$ continuous for $r>0$ and zero for $r\ge R$. Near the origin, $rV$ is a power series with constant term $-\zeta\hbar c$, where $0\le\zeta<\sqrt3/2$. In the Dirac representation, with upper and lower two-component spinors $U$ and $W$ and Pauli matrices $\boldsymbol\sigma$,

$$c\,\boldsymbol\sigma\cdot\mathbf p\,W=(E-V-mc^2)U,\qquad c\,\boldsymbol\sigma\cdot\mathbf p\,U=(E-V+mc^2)W. \tag{1}$$

Outside the potential the second equation gives $W$ from $U$, so a boundary condition on $U$ suffices. For incidence along $z$ with a normalised spinor $\chi$, define the $2\times2$ matrix $M(\theta,\varphi)$ by

$$U\to e^{ikz}\chi+\frac{e^{ikr}}{r}M\chi,\qquad \hbar ck=\sqrt{E^2-m^2c^4}. \tag{2}$$

**Student:** But $W$ contributes to the current. You can't leave it out of a cross section.

**Lecturer:** Then keep it. The current is $\mathbf j=2c\,\mathrm{Re}(U^\dagger\boldsymbol\sigma W)$. For a wave travelling along a unit vector $\mathbf e$, equation (1) gives $W=\hbar ck\,(\boldsymbol\sigma\cdot\mathbf e)U/(E+mc^2)$, and hence

$$\mathbf j\cdot\mathbf e=\frac{2\hbar c^2k}{E+mc^2}\,U^\dagger U.$$

This applies to the incident wave and, at leading order in $1/r$, to the outgoing wave. Both have the same energy, so the prefactor cancels between outgoing flux per solid angle and incident flux:

$$\frac{d\sigma}{d\Omega}=\chi^\dagger M^\dagger M\chi. \tag{3}$$

## Channels and phase shifts

**Student:** Orbital angular momentum isn't conserved by the Dirac Hamiltonian. How can you expand in partial waves?

**Lecturer:** Total angular momentum and parity are conserved, and together they fix the orbital quantum number $l$ of the upper spinor. Write $\mathbf L=-i\,\mathbf r\times\nabla$ and $\mathbf J=\mathbf L+\boldsymbol\sigma/2$, in units of $\hbar$. Squaring $\mathbf J$ shows that $\boldsymbol\sigma\cdot\mathbf L$ has eigenvalues $j(j+1)-l(l+1)-3/4$, which we call $-\kappa-1$:

| $j$ | $\boldsymbol\sigma\cdot\mathbf L$ | $\kappa$ |
|---|---|---|
| $l+1/2$ | $l$ | $-l-1$ |
| $l-1/2$, for $l\ge1$ | $-l-1$ | $l$ |

In both rows $\kappa(\kappa+1)=l(l+1)$ and $|\kappa|=j+1/2$. Call the angular eigenspinors $\Omega_\kappa$, suppressing the eigenvalue of $J_z$. The operator $\boldsymbol\sigma\cdot\hat{\mathbf r}$ commutes with $\mathbf J$, reverses parity and squares to one, so we may choose phases such that $\boldsymbol\sigma\cdot\hat{\mathbf r}\,\Omega_\kappa=-\Omega_{-\kappa}$. The product rule for Pauli matrices gives

$$\boldsymbol\sigma\cdot\mathbf p=-i\hbar\,(\boldsymbol\sigma\cdot\hat{\mathbf r})\left(\partial_r-\frac{\boldsymbol\sigma\cdot\mathbf L}{r}\right).$$

Insert $U=(G/r)\Omega_\kappa$ and $W=i(F/r)\Omega_{-\kappa}$ into (1). The angular factors cancel, leaving

$$G'+\frac\kappa rG=\frac{E-V+mc^2}{\hbar c}F,\qquad F'-\frac\kappa rF=-\frac{E-V-mc^2}{\hbar c}G. \tag{4}$$

**Student:** I see no spin-orbit coupling there.

**Lecturer:** Eliminate $F$. Wherever $E-V+mc^2\ne0$,

$$G''+\left[\frac{(E-V)^2-m^2c^4}{\hbar^2c^2}-\frac{l(l+1)}{r^2}\right]G+\frac{V'}{E-V+mc^2}\left(G'+\frac\kappa rG\right)=0. \tag{5}$$

The two channels with the same $l$ differ through the term containing $\kappa V'/r$. That is the spin-orbit coupling.

At the origin, the $1/r$ terms of (4) make the pair $(G,F)$ behave as $r^{\pm s}$, with $s=\sqrt{\kappa^2-\zeta^2}$. Our bound on $\zeta$ makes $s>1/2$, so $r^{-s}$ is not square integrable there. One solution remains, up to a factor, and it can be chosen real because (4) has real coefficients.

For $r\ge R$, equation (5) is the free radial equation. With spherical Bessel functions $j_l$ and $y_l$, we normalise the real solution as

$$\frac{G_\kappa}{r}=\cos\delta_\kappa\,j_l(kr)-\sin\delta_\kappa\,y_l(kr). \tag{6}$$

This defines a real phase shift $\delta_\kappa$, modulo $\pi$. To find it, use the continuity of $G$ and $F$ at $R$. By (4), the logarithmic derivative $\Lambda_\kappa=d\ln|G/r|/d\ln r$ at that radius is

$$\Lambda_\kappa=-\kappa-1+\frac{R(E+mc^2)}{\hbar c}\frac{F(R)}{G(R)}.$$

Equate this to the logarithmic derivative of (6), put $x=kR$, and use $xj_l'=lj_l-xj_{l+1}$ and the same recurrence for $y_l$:

$$\tan\delta_\kappa=\frac{(l-\Lambda_\kappa)j_l(x)-xj_{l+1}(x)}{(l-\Lambda_\kappa)y_l(x)-xy_{l+1}(x)}. \tag{7}$$

## Assembling the amplitudes

**Student:** The incident wave has no definite $\kappa$. How do you decide which phase shift acts on which part of it?

**Lecturer:** Start from the Rayleigh expansion,

$$e^{ikz}\chi=\sum_{l=0}^\infty(2l+1)\,i^l j_l(kr)P_l(\cos\theta)\,\chi,$$

and split each term with

$$\Pi_l^+=\frac{l+1+\boldsymbol\sigma\cdot\mathbf L}{2l+1},\qquad \Pi_l^-=\frac{l-\boldsymbol\sigma\cdot\mathbf L}{2l+1}.$$

These operators add to one. By the table of eigenvalues, $\Pi_l^+$ projects onto $\kappa=-l-1$ and $\Pi_l^-$ onto $\kappa=l$. For $l=0$, $\Pi_0^-P_0\chi$ vanishes, so no channel $\kappa=0$ arises. Replacing $j_l$ in each projected piece by a multiple of $G_\kappa/r$ produces the upper spinor of a solution of (1).

**Student:** Any multiple would do that.

**Lecturer:** Condition (2) selects one, because it requires the incoming spherical waves to be those of the plane wave. In terms of $h_l^\pm=j_l\pm iy_l$, expression (6) equals $(e^{i\delta_\kappa}h_l^++e^{-i\delta_\kappa}h_l^-)/2$, whereas $j_l=(h_l^++h_l^-)/2$. The incoming parts $h_l^-$ agree when the multiple is $e^{i\delta_\kappa}$. For $r\ge R$ we then have

$$e^{i\delta_\kappa}\frac{G_\kappa}{r}=j_l+ia_\kappa h_l^+,\qquad a_\kappa=\frac{S_\kappa-1}{2i}=e^{i\delta_\kappa}\sin\delta_\kappa,\qquad S_\kappa=e^{2i\delta_\kappa}.$$

The $j_l$ terms rebuild the plane wave. In the rest, $h_l^+\to(-i)^{l+1}e^{ikr}/(kr)$ cancels the factor $i^{l+1}$, and comparison with (2) gives

$$M=\frac1k\sum_l(2l+1)\left[a_{-l-1}\Pi_l^++a_l\Pi_l^-\right]P_l.$$

Writing out the projectors,

$$M=\frac1k\sum_l\left[(l+1)a_{-l-1}+l\,a_l\right]P_l+\frac1k\sum_l(a_{-l-1}-a_l)\,\boldsymbol\sigma\cdot\mathbf LP_l. \tag{8}$$

**Student:** The last term still contains a derivative, and its sign will depend on your conventions.

**Lecturer:** So we fix two of them. With incident and outgoing wave vectors $\mathbf k=k\hat{\mathbf z}$ and $\mathbf k'=k\hat{\mathbf r}$, set

$$\mathbf n=\frac{\mathbf k\times\mathbf k'}{|\mathbf k\times\mathbf k'|}=(-\sin\varphi,\cos\varphi,0),\qquad P_l^1=\sin\theta\,\frac{dP_l}{d\cos\theta}.$$

This $P_l^1$ carries no Condon–Shortley factor. Since $P_l$ depends on $\theta$ alone and $\hat{\mathbf r}\times\hat{\boldsymbol\theta}=\mathbf n$,

$$\mathbf LP_l=-i\,\mathbf n\,\frac{dP_l}{d\theta}=i\,\mathbf n\,P_l^1.$$

Substitution into (8) gives the result:

$$\boxed{M=f-ig\,\boldsymbol\sigma\cdot\mathbf n} \tag{9}$$

$$f(\theta)=\frac1{2ik}\sum_{l=0}^\infty\left[(l+1)(S_{-l-1}-1)+l(S_l-1)\right]P_l(\cos\theta), \tag{10}$$

$$g(\theta)=\frac1{2ik}\sum_{l=1}^\infty\left[S_l-S_{-l-1}\right]P_l^1(\cos\theta). \tag{11}$$

If you reverse either $\mathbf n$ or the sign of $P_l^1$, you must reverse the bracket in (11) to keep the same $M$. If the two phase shifts of each $l\ge1$ coincide, $g$ vanishes and (10) becomes the spinless series with weights $2l+1$.

## Spin flip and cross sections

**Student:** Why call $g$ a spin-flip amplitude? A spin along $\mathbf n$ is an eigenstate of your $M$ and doesn't flip.

**Lecturer:** Correct: spins along $\pm\mathbf n$ scatter unchanged, with amplitudes $f\mp ig$. The name refers to quantisation along the incident beam, both before and after the collision. In that basis

$$M=\begin{pmatrix}f&-g\,e^{-i\varphi}\\ g\,e^{i\varphi}&f\end{pmatrix},$$

so $f$ is the direct amplitude and $g$ reverses the spin. The factor $e^{\pm i\varphi}$ supplies the unit of orbital angular momentum that conserves $J_z$.

**Student:** Then shouldn't the two amplitudes interfere?

**Lecturer:** They do. From $(\boldsymbol\sigma\cdot\mathbf n)^2=1$,

$$M^\dagger M=MM^\dagger=|f|^2+|g|^2+2\,\mathrm{Im}(f^*g)\,\boldsymbol\sigma\cdot\mathbf n.$$

Let the polarisation $\boldsymbol\xi$ be the beam average of $\chi^\dagger\boldsymbol\sigma\chi$. Equation (3), which sums over final spins, becomes

$$\frac{d\sigma}{d\Omega}=\left(|f|^2+|g|^2\right)(1+A\,\boldsymbol\xi\cdot\mathbf n),\qquad A=\frac{2\,\mathrm{Im}(f^*g)}{|f|^2+|g|^2}. \tag{12}$$

The asymmetry $A$ is the Sherman function. For an unpolarised beam, or one polarised in the scattering plane,

$$\boxed{\frac{d\sigma}{d\Omega}=|f|^2+|g|^2} \tag{13}$$

An unpolarised beam leaves with a spin density matrix proportional to $MM^\dagger$, and therefore with polarisation $A\mathbf n$.

**Student:** Now I distrust the optical theorem. Every $P_l^1$ vanishes at $\theta=0$, so $g(0)=0$. How can the forward amplitude account for the electrons that flip?

**Lecturer:** Integrate (12) and compare. The polarisation term drops out because $\mathbf n$ averages to zero over $\varphi$. The orthogonality relations are

$$\int P_lP_{l'}\,d\Omega=\frac{4\pi}{2l+1}\delta_{ll'},\qquad \int P_l^1P_{l'}^1\,d\Omega=\frac{4\pi\,l(l+1)}{2l+1}\delta_{ll'},$$

where $\delta_{ll'}$ is the Kronecker symbol. They give

$$\sigma_{\rm tot}=\frac{4\pi}{k^2}\sum_l\frac{|(l+1)a_{-l-1}+l\,a_l|^2+l(l+1)|a_l-a_{-l-1}|^2}{2l+1}. \tag{14}$$

The first square contains the cross term $2l(l+1)\,\mathrm{Re}(a_l^*a_{-l-1})$, and the second contribution contains its negative. The numerator therefore reduces to

$$(2l+1)\left[(l+1)|a_{-l-1}|^2+l\,|a_l|^2\right].$$

The weights $l+1$ and $l$ are the values of $|\kappa|$. Meanwhile $P_l(1)=1$ turns (10) into $f(0)=k^{-1}\sum_\kappa|\kappa|a_\kappa$. Because the phase shifts are real, $|a_\kappa|^2=\sin^2\delta_\kappa=\mathrm{Im}\,a_\kappa$, and so

$$\boxed{\sigma_{\rm tot}=\frac{4\pi}{k^2}\sum_{\kappa\ne0}|\kappa|\sin^2\delta_\kappa=\frac{4\pi}{k}\,\mathrm{Im}f(0)} \tag{15}$$

The flipped electrons are included, since their contribution was needed to cancel the cross term. As $|a_l-a_{-l-1}|^2=\sin^2(\delta_l-\delta_{-l-1})$, their part of (14) is

$$\sigma_{\rm flip}=\int|g|^2d\Omega=\frac{4\pi}{k^2}\sum_{l\ge1}\frac{l(l+1)}{2l+1}\sin^2(\delta_l-\delta_{-l-1}). \tag{16}$$

These results hold under the premises we used: the one-particle Dirac equation and a fixed, real, central potential of finite range with $\zeta<\sqrt3/2$.

## Electrons of 300 eV on a model gold atom

**Student:** Give me a case in which I can calculate the phase shifts myself.

**Lecturer:** Take electrons of kinetic energy $E-mc^2=$ 300 eV and a fixed point nucleus with $Z=$ 79. Represent the atomic electrons by a rigid, thin spherical shell of charge $-Ze$, with an assumed radius $R=$ 0.5 Å. The numbers that follow belong to this model. Gauss's law gives

$$V=-\zeta\hbar c\left(\frac1r-\frac1R\right)\quad(r<R),\qquad V=0\quad(r\ge R),$$

where $\zeta=Z\alpha=$ 0.576, with $\alpha$ the fine-structure constant, satisfies our bound.

Inside the shell, (4) is a Coulomb problem with the shifted energy $wmc^2=E-\zeta\hbar c/R$. Here $w=$ 0.99613, so $|w|<1$ and the quantities

$$\rho=\frac{2mc}{\hbar}\sqrt{1-w^2}\;r,\qquad \eta=\frac{\zeta}{\sqrt{1-w^2}},\qquad \nu=w\eta$$

are real. Up to a common factor, put

$$G=\sqrt{1+w}\,\rho^se^{-\rho/2}(Q_1+Q_2),\qquad F=-\sqrt{1-w}\,\rho^se^{-\rho/2}(Q_1-Q_2).$$

Insert these into (4), divide out the prefactors, and take the sum and difference. With primes now denoting $d/d\rho$,

$$\rho Q_1'+(s-\nu)Q_1+(\kappa-\eta)Q_2=0,$$

$$\rho Q_2'+(s+\nu-\rho)Q_2+(\kappa+\eta)Q_1=0.$$

Kummer's function $\Phi_p={}_1F_1(p;q;\rho)$ obeys the contiguous relations

$$\rho\Phi_p'=p(\Phi_{p+1}-\Phi_p),\qquad \rho\Phi_{p+1}'=(q-p-1)(\Phi_p-\Phi_{p+1})+\rho\Phi_{p+1}.$$

Choose $p=s-\nu$ and $q=2s+1$. Since $s^2-\nu^2=\kappa^2-\eta^2$, these relations show that the regular solution is

$$Q_1=(\eta-\kappa)\Phi_p,\qquad Q_2=(s-\nu)\Phi_{p+1}.$$

This supplies $F(R)/G(R)$ for (7). With $k=$ 8.87 Å⁻¹ and $x=$ 4.44, the phase shifts in radians, reduced modulo $\pi$ to lie between $-\pi/2$ and $\pi/2$, begin as follows.

| $l$ | $\delta_{-l-1}$ | $\delta_l$ |
|---|---|---|
| 0 | -0.4038 | no channel |
| 1 | 0.7364 | 0.9726 |
| 2 | -1.3074 | -1.2453 |
| 3 | -0.4551 | -0.4296 |
| 4 | 0.0072 | 0.0166 |
| 5 | 0.0542 | 0.0557 |
| 6 | 0.0086 | 0.0086 |

**Student:** The incident speed is just 0.0343 times $c$. Why should the two columns differ?

**Lecturer:** Near the nucleus the coefficient $V'/(E-V+mc^2)$ in (5) tends to $1/r$, whatever the incident speed. The two $l=1$ solutions even start with different powers of $r$: $s=$ 0.817 for $\kappa=1$ and $s=$ 1.92 for $\kappa=-2$.

We sum (10) and (11) through $l=10$; the larger phase shift of the first omitted order has magnitude 1.0 × 10⁻⁹ rad. Equation (13) then gives the cross section for an unpolarised beam, and (12) gives the asymmetry.

| $\theta$ | $\lvert f\rvert^2$ (Å²/sr) | $\lvert g\rvert^2$ (Å²/sr) | $d\sigma/d\Omega$ (Å²/sr) | $A$ |
|---|---|---|---|---|
| 30° | 0.306 | 1.96 × 10⁻⁵ | 0.307 | 0.00687 |
| 60° | 0.0411 | 4.22 × 10⁻⁴ | 0.0415 | 0.151 |
| 90° | 0.0595 | 9.06 × 10⁻⁴ | 0.0604 | −0.0129 |
| 120° | 0.0645 | 7.63 × 10⁻⁴ | 0.0653 | −0.187 |
| 150° | 0.0479 | 2.35 × 10⁻⁴ | 0.0482 | −0.137 |

**Student:** And does the forward amplitude account for the whole angular distribution?

**Lecturer:** The integral of (13) over all directions is the phase-shift sum in (15), 1.222 Å², of which the spin-flip part (16) is 0.00677 Å². The forward amplitude has $\mathrm{Im}f(0)=$ 0.8631 Å, and multiplying it by $4\pi/k$ gives the same total, 1.222 Å².